**Interface phonon of a polar oxide on a nonpolar semiconductor**

The program tests \(\omega_{SO}^2=\omega_{TO}^2(\varepsilon_0+\varepsilon_s)/(\varepsilon_\infty+\varepsilon_s)\), where \(\omega_{TO}\) is the transverse phonon frequency, \(\varepsilon_0\) and \(\varepsilon_\infty\) are the oxide permittivities below and above its mode, and \(\varepsilon_s\) is that of the semiconductor. It diagonalizes the coupled ionic polarization and electrostatic potential on a grid, without inserting a frequency-dependent permittivity. For two wavevectors and three values of \(\varepsilon_s\), it asserts that there is one interface mode, that its energy agrees with the formula, and that its potential decays by a factor \(e\) over \(1/q\) on both sides. The same matrix method tests the results for a metal gate, an interlayer, a screening electron sheet and a second oxide mode. Further assertions cover the leading retardation shift, phonon damping and the electron compressibility. For the hafnia-like example the output gives 21.31 meV from both the formula and the matrix. Separate stack effects shift this by up to about 9 %, but nearly cancel in the soft mode of the complete stack chosen here.

## Numerical check

```python
# Result under test: a polar oxide (one infrared mode) and a nonpolar
# semiconductor, meeting at a plane, share one nonretarded interface phonon:
#   w_SO^2 = w_TO^2 (eps_static + eps_semi) / (eps_inf + eps_semi)
# w_TO: transverse frequency; eps_static, eps_inf: relative permittivities of
# the oxide far below and far above the mode; eps_semi: that of the
# semiconductor. Phonon frequencies are held as energies hbar*w in meV,
# lengths in nm, in-plane wavevector q in 1/nm.
# Main check: diagonalize the coupled motion of ionic polarization and
# electrostatic potential, without using a frequency-dependent permittivity.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

eps_static, eps_inf, eps_semi = 22.0, 5.0, 11.7
E_TO = 15.0
q = 0.5
temperature = 300.0
mass = 0.19 * sc.m_e
hbar_c = sc.hbar * sc.c / sc.e * 1e12          # meV nm
kT = sc.k * temperature / sc.e * 1e3           # meV
strength = eps_static - eps_inf


def interface_energy(load):
    """Derived formula; load is the permittivity presented to the oxide."""
    return E_TO * np.sqrt((eps_static + load) / (eps_inf + load))


def eps_oxide(E, modes=((E_TO, strength),)):
    return eps_inf + sum(s * T**2 / (T**2 - E**2) for T, s in modes)


def through_layer(eps, thickness, load):
    """Permittivity presented by a layer lying on top of a load."""
    t = np.tanh(q * thickness)
    return eps * (load + eps * t) / (eps + load * t)


def lattice_modes(wavevector, oxide, layers, step,
                  modes=((E_TO, strength),), sheet=None):
    """Normal modes of ions plus potential; grounded planes at both ends.
    layers: (permittivity, thickness) below the oxide.
    sheet: (depth below the oxide, screening constant in 1/nm).
    Returns all energies, the nondegenerate ones, and the potential
    of the lowest nondegenerate mode at the interior nodes."""
    n_ox = round(oxide / step)
    eps = np.concatenate([np.full(n_ox, eps_inf)] +
                         [np.full(round(d / step), e) for e, d in layers])
    n = len(eps)
    left, right = np.eye(n, n + 1), np.eye(n, n + 1, k=1)
    field = np.vstack([wavevector * (left + right) / 2,
                       (left - right) / step])[:, 1:-1]
    stiffness = step * field.T @ (np.tile(eps, 2)[:, None] * field)
    if sheet is not None:
        node = n_ox + round(sheet[0] / step) - 1
        stiffness[node, node] += sheet[1]
    f_ox = np.vstack([field[:n_ox], field[n:n + n_ox]])
    potential_per_dipole = -step * np.linalg.solve(stiffness, f_ox.T)
    depolarization = -f_ox @ potential_per_dipole
    depolarization = (depolarization + depolarization.T) / 2
    T = np.array([m[0] for m in modes])
    g = T * np.sqrt([m[1] for m in modes])
    dynamical = (np.kron(np.diag(T**2), np.eye(2 * n_ox)) +
                 np.kron(np.outer(g, g), depolarization))
    values, vectors = np.linalg.eigh(dynamical)
    E = np.sqrt(values)
    gaps = np.diff(np.concatenate([[-np.inf], E, [np.inf]]))
    single = np.where((gaps[:-1] > 1e-3) & (gaps[1:] > 1e-3))[0]
    dipole = g @ vectors[:, single[0]].reshape(len(modes), 2 * n_ox)
    return E, E[single], potential_per_dipole @ dipole


# --- the main result -------------------------------------------------------
E_SO = interface_energy(eps_semi)
E_LO = E_TO * np.sqrt(eps_static / eps_inf)
E_vacuum = interface_energy(1.0)
matrix_SO = None
for wavevector in (0.5, 1.0):
    for semi in (1.0, eps_semi, 50.0):
        E_all, E_single, phi = lattice_modes(wavevector, 16.0,
                                             [(semi, 16.0)], 0.1)
        assert len(E_single) == 1, "exactly one interface mode"
        assert abs(E_single[0] / interface_energy(semi) - 1) < 1e-5
        assert abs(E_all[0] / E_TO - 1) < 1e-6
        assert abs(E_all[-1] / E_LO - 1) < 1e-6
        assert E_TO < E_single[0] < E_LO
        # potential falls by a factor e over 1/q on both sides
        at, away = 159, round(1 / wavevector / 0.1)
        decay = (phi[at - away] / phi[at], phi[at + away] / phi[at])
        assert np.allclose(decay, np.exp(-1), rtol=3e-3)
        if wavevector == q and semi == eps_semi:
            matrix_SO = E_single[0]

# --- retardation -----------------------------------------------------------
def retarded_condition(E, wavevector):
    e_ox = eps_oxide(E)
    k_ox = np.sqrt(wavevector**2 - e_ox * (E / hbar_c)**2)
    k_semi = np.sqrt(wavevector**2 - eps_semi * (E / hbar_c)**2)
    return e_ox / k_ox + eps_semi / k_semi


E_retarded = brentq(retarded_condition, 0.9 * E_SO, 1.001 * E_SO,
                    args=(q,), xtol=1e-13, rtol=1e-15)
retardation = E_retarded / E_SO - 1
slope = 2 * E_SO**2 * strength * E_TO**2 / (E_TO**2 - E_SO**2)**2
retardation_series = -(eps_semi * E_SO / (hbar_c * q))**2 / slope
assert abs(retardation / retardation_series - 1) < 0.01
E_low = 0.99 * E_SO
e_low = eps_oxide(E_low)
q_one_percent = E_low / hbar_c * np.sqrt(e_low * eps_semi / (e_low + eps_semi))
assert abs(retarded_condition(E_low, q_one_percent)) * q_one_percent < 1e-9

# --- damping of the ionic motion -------------------------------------------
width = 3.0
root = mp.findroot(lambda E: eps_inf + eps_semi + strength * E_TO**2 /
                   (E_TO**2 - E**2 - 1j * width * E),
                   mp.mpc(E_SO, -width / 2))
E_damped = float(root.real)
assert abs(E_damped - np.sqrt(E_SO**2 - width**2 / 4)) < 1e-9
assert abs(float(root.imag) + width / 2) < 1e-9

# --- electronic dispersion of silicon (one oscillator at a rough gap) ------
gap = 4000.0
E_dispersion = brentq(lambda E: eps_oxide(E) + 1 + (eps_semi - 1) /
                      (1 - (E / gap)**2), 1.01 * E_TO, E_LO, xtol=1e-12)

# --- metal gate and silicon dioxide interlayer -----------------------------
t_ox, d_layer, eps_layer = 3.0, 0.5, 3.9
E_gate = interface_energy(eps_semi * np.tanh(q * t_ox))
found = lattice_modes(q, t_ox, [(eps_semi, 16.0)], 0.05)[1]
assert len(found) == 1 and abs(found[0] / E_gate - 1) < 1e-4
E_layer = interface_energy(through_layer(eps_layer, d_layer, eps_semi))
found = lattice_modes(q, 16.0, [(eps_layer, d_layer), (eps_semi, 16.0)],
                      0.1)[1]
assert len(found) == 1 and abs(found[0] / E_layer - 1) < 1e-4

# --- static screening by the inversion layer -------------------------------
n_sheet = 0.1                                  # 1/nm^2, i.e. 1e13 per cm^2
depth, degeneracy = 1.0, 4                     # two valleys, two spins
dos = degeneracy * mass * sc.e / (2 * np.pi * sc.hbar**2) * 1e-18  # 1/(eV nm2)
box, E_count = 1000.0, 0.1                     # nm, eV: count plane waves
k_count = np.sqrt(2 * mass * E_count * sc.e) / sc.hbar * 1e-9
index = np.arange(-200, 201)
states = degeneracy * np.sum(np.hypot(index[:, None], index[None, :]) *
                             2 * np.pi / box < k_count)
assert abs(states / box**2 / E_count / dos - 1) < 0.01
kT_eV = kT / 1e3
compressibility = dos * (1 - np.exp(-n_sheet / (dos * kT_eV)))
mu = kT_eV * np.log(np.expm1(n_sheet / (dos * kT_eV)))


def density(level):
    return quad(lambda E: dos / (1 + np.exp((E - level) / kT_eV)),
                0, 1.0, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


assert abs(density(mu) / n_sheet - 1) < 1e-6
numeric = (density(mu + 1e-4) - density(mu - 1e-4)) / 2e-4
assert abs(numeric / compressibility - 1) < 1e-4
screening = sc.e / sc.epsilon_0 * 1e9 * compressibility          # 1/nm
load_sheet = through_layer(eps_semi, depth, eps_semi + screening / q)
E_sheet = interface_energy(load_sheet)
found = lattice_modes(q, 16.0, [(eps_semi, 16.0)], 0.1,
                      sheet=(depth, screening))[1]
assert len(found) == 1 and abs(found[0] / E_sheet - 1) < 2e-4
k_F = np.sqrt(4 * np.pi * n_sheet / degeneracy)
recoil = (sc.hbar * q * 1e9)**2 / (2 * mass) / sc.e * 1e3
fermi_sweep = sc.hbar**2 * q * k_F * 1e18 / mass / sc.e * 1e3
static_ratio = (E_SO + recoil) / fermi_sweep
assert static_ratio < 1

# --- a second oxide mode, alone and in the complete stack ------------------
E_TO2, eps_between = 50.0, 6.5
two = ((E_TO, eps_static - eps_between), (E_TO2, eps_between - eps_inf))


def two_mode_energies(load):
    def condition(E):
        return eps_oxide(E, two) + load
    return (brentq(condition, E_TO + 1e-6, E_TO2 - 1e-6),
            brentq(condition, E_TO2 + 1e-6, 10 * E_TO2))


E_soft, E_hard = two_mode_energies(eps_semi)
found = lattice_modes(q, 16.0, [(eps_semi, 16.0)], 0.1, modes=two)[1]
assert len(found) == 2 and np.allclose(found, (E_soft, E_hard), rtol=1e-5)
load_all = through_layer(eps_layer, d_layer, load_sheet) * np.tanh(q * t_ox)
E_all_soft, E_all_hard = two_mode_energies(load_all)
found = lattice_modes(q, t_ox, [(eps_layer, d_layer), (eps_semi, 16.0)], 0.05,
                      modes=two, sheet=(d_layer + depth, screening))[1]
assert len(found) == 2
assert np.allclose(found, (E_all_soft, E_all_hard), rtol=2e-4)

# --- numbers for the text --------------------------------------------------
k_thermal = np.sqrt(2 * mass * sc.k * temperature) / sc.hbar * 1e-9
occupation = 1 / np.expm1(E_SO / kT)
THz = E_SO * 1e-3 * sc.e / sc.h * 1e-12


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def show_shift(label, energy):
    print(f"{label}: {energy:.2f} meV ({100 * (energy / E_SO - 1):+.2f} %)")


show("oxide static permittivity", eps_static)
show("oxide high-frequency permittivity", eps_inf)
show("silicon permittivity", eps_semi)
show("TO energy", E_TO, "meV")
show("wavevector q", q, "1/nm")
show("decay length 1/q", 1 / q, "nm")
show("thermal electron wavevector", k_thermal, "1/nm", 3)
show("permittivity sum, static", eps_static + eps_semi)
show("permittivity sum, high-frequency", eps_inf + eps_semi)
show("squared ratio (SO/TO)^2", (E_SO / E_TO)**2)
show("ratio SO/TO", E_SO / E_TO)
show("SO energy, formula", E_SO, "meV")
show("SO energy, matrix", matrix_SO, "meV")
show("SO frequency", THz, "THz", 3)
show("oxide permittivity at SO", eps_oxide(E_SO))
show("LO energy", E_LO, "meV")
show("interface energy against vacuum", E_vacuum, "meV")
show("temperature", temperature, "K")
show("thermal energy kT", kT, "meV")
show("phonon occupation", occupation, "", 3)
show("light wavevector SO/(hbar c)", E_SO / hbar_c, "1/nm", 3)
show("relative retardation shift", retardation, "", 2)
show("q for 1 % retardation shift", q_one_percent, "1/nm", 3)
show("damping width hbar*gamma", width, "meV")
show_shift("SO with damping", E_damped)
show("silicon oscillator energy", gap / 1e3, "eV")
show("shift from silicon dispersion", E_dispersion - E_SO, "meV", 2)
show("oxide thickness", t_ox, "nm")
show_shift("SO with metal gate", E_gate)
show("interlayer thickness", d_layer, "nm")
show("interlayer permittivity", eps_layer)
show("load with interlayer",
     through_layer(eps_layer, d_layer, eps_semi))
show_shift("SO with interlayer", E_layer)
show("sheet density", n_sheet * 1e14, "1/cm2")
show("in-plane mass", mass / sc.m_e, "m_e")
show("sheet depth in silicon", depth, "nm")
show("compressibility dn/dmu", compressibility * 1e14, "1/(eV cm2)", 3)
show("sheet term in permittivity", screening / q, "", 3)
show("load with electron sheet", load_sheet)
show("static-response ratio (below 1)", static_ratio, "", 2)
show_shift("SO with electron sheet", E_sheet)
show("second TO energy", E_TO2, "meV")
show("static permittivity with soft mode frozen", eps_between)
show_shift("two-mode oxide, soft SO", E_soft)
show("two-mode oxide, hard SO", E_hard, "meV")
show("load of complete stack", load_all)
show_shift("complete stack, soft SO", E_all_soft)
show("complete stack, hard SO, interlayer permittivity fixed", E_all_hard, "meV")
print("success")
```

It prints:

```
oxide static permittivity: 22
oxide high-frequency permittivity: 5
silicon permittivity: 11.7
TO energy: 15 meV
wavevector q: 0.5 1/nm
decay length 1/q: 2 nm
thermal electron wavevector: 0.359 1/nm
permittivity sum, static: 33.7
permittivity sum, high-frequency: 16.7
squared ratio (SO/TO)^2: 2.018
ratio SO/TO: 1.421
SO energy, formula: 21.31 meV
SO energy, matrix: 21.31 meV
SO frequency: 5.15 THz
oxide permittivity at SO: -11.7
LO energy: 31.46 meV
interface energy against vacuum: 29.37 meV
temperature: 300 K
thermal energy kT: 25.85 meV
phonon occupation: 0.781
light wavevector SO/(hbar c): 0.000108 1/nm
relative retardation shift: -9.6e-08
q for 1 % retardation shift: 0.00155 1/nm
damping width hbar*gamma: 3 meV
SO with damping: 21.26 meV (-0.25 %)
silicon oscillator energy: 4 eV
shift from silicon dispersion: -9.8e-05 meV
oxide thickness: 3 nm
SO with metal gate: 21.69 meV (+1.78 %)
interlayer thickness: 0.5 nm
interlayer permittivity: 3.9
load with interlayer: 7.295
SO with interlayer: 23.15 meV (+8.66 %)
sheet density: 1e+13 1/cm2
in-plane mass: 0.19 m_e
sheet depth in silicon: 1 nm
compressibility dn/dmu: 1.45e+14 1/(eV cm2)
sheet term in permittivity: 52.4
load with electron sheet: 19.68
static-response ratio (below 1): 0.64
SO with electron sheet: 19.49 meV (-8.52 %)
second TO energy: 50 meV
static permittivity with soft mode frozen: 6.5
two-mode oxide, soft SO: 20.34 meV (-4.56 %)
two-mode oxide, hard SO: 52.39 meV
load of complete stack: 8.354
complete stack, soft SO: 21.32 meV (+0.06 %)
complete stack, hard SO, interlayer permittivity fixed: 53.03 meV
success
```
